# Why the separable-permittivity model bounds the scalar fundamental mode from below: a program that tests the result

```python
"""
Result under test: for a rectangular core (permittivity eps1) in a uniform
cladding (eps2 < eps1), the separable model, whose corner permittivity is
2*eps2 - eps1, gives a lower bound on the scalar fundamental beta^2:
    beta_s^2 + U^2 * P_corner <= beta^2,   U^2 = k0^2 (eps1 - eps2).
beta: propagation constant; k0: vacuum wavenumber; P_corner: fraction of the
squared norm of the model mode in the four corners; w, h: core width, height.
Lengths are in um. kappa^2 = k0^2 eps1 - beta^2 is the transverse eigenvalue.
The direct side is a Galerkin solution with elements that end on the walls.
Even symmetry reduces the plane to one quadrant. A finite basis and a closed
outer box can only lower the computed beta^2.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve, eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, eigsh


def slab_root(half_width, strength, ratio=1.0):
    """Lowest even root of k tan(k a) = ratio * sqrt(strength - k^2)."""
    def mismatch(k):
        gamma = np.sqrt(max(strength - k * k, 0.0))
        return k * np.sin(k * half_width) - ratio * gamma * np.cos(k * half_width)
    top = min(np.sqrt(strength), np.pi / (2 * half_width))
    return brentq(mismatch, 0.0, top, xtol=1e-14)


def outside_fraction(half_width, strength):
    k = slab_root(half_width, strength)
    gamma = np.sqrt(strength - k * k)
    return k * k / (strength * (1 + gamma * half_width))


def slab_field(x, half_width, strength):
    k = slab_root(half_width, strength)
    gamma = np.sqrt(strength - k * k)
    tail = np.cos(k * half_width) * np.exp(-gamma * np.maximum(x - half_width, 0))
    return np.where(x <= half_width, np.cos(k * x), tail)


def half_line(half_width, strength, degree):
    """Nodes and stiffness/mass matrices, core and cladding kept apart."""
    scale = np.sqrt(strength)
    breaks = [0.0, half_width] + [half_width + s / scale for s in (1, 3, 7, 18)]
    ref = -np.cos(np.pi * np.arange(degree + 1) / degree)
    points, weights = leg.leggauss(degree + 1)
    coef = np.linalg.inv(leg.legvander(ref, degree))
    values = leg.legvander(points, degree) @ coef
    slopes = leg.legvander(points, degree - 1) @ leg.legder(coef)
    size = degree * (len(breaks) - 1) + 1
    nodes = np.zeros(size)
    stiff = np.zeros((2, size, size))
    mass = np.zeros((2, size, size))
    for e in range(len(breaks) - 1):
        length = breaks[e + 1] - breaks[e]
        s = slice(e * degree, (e + 1) * degree + 1)
        region = 0 if e == 0 else 1
        nodes[s] = breaks[e] + length * (ref + 1) / 2
        stiff[region, s, s] += slopes.T @ (weights[:, None] * slopes) * 2 / length
        mass[region, s, s] += values.T @ (weights[:, None] * values) * length / 2
    return nodes[:-1], stiff[:, :-1, :-1], mass[:, :-1, :-1]


def solve_plane(w, h, strength, corner=1.0, degree=7):
    """Lowest kappa^2; corner is k0^2 (eps1 - eps_corner) / U^2."""
    x, sx, mx = half_line(w / 2, strength, degree)
    y, sy, my = half_line(h / 2, strength, degree)
    mass_x, mass_y = mx.sum(axis=0), my.sum(axis=0)
    operator = np.kron(sx.sum(axis=0), mass_y) + np.kron(mass_x, sy.sum(axis=0))
    operator += strength * (np.kron(mx[0], my[1]) + np.kron(mx[1], my[0]))
    operator += strength * corner * np.kron(mx[1], my[1])
    mass = np.kron(mass_x, mass_y)
    factor = cho_factor(operator)
    inverse = LinearOperator(operator.shape, dtype=float,
                             matvec=lambda v: cho_solve(factor, v))
    value, vector = eigsh(operator, k=1, M=mass, sigma=0.0, OPinv=inverse,
                          v0=np.ones(len(mass)))
    return value[0], vector[:, 0], operator, mass, x, y, mx, my


def formulas(w, h, strength):
    """kappa^2 of separable model, corner-corrected value, effective index."""
    kx, ky = slab_root(w / 2, strength), slab_root(h / 2, strength)
    separable = kx**2 + ky**2
    corner_part = outside_fraction(w / 2, strength) * outside_fraction(h / 2, strength)
    corrected = separable - strength * corner_part
    eim = max(ky**2 + slab_root(w / 2, strength - ky**2)**2,
              kx**2 + slab_root(h / 2, strength - kx**2)**2)
    return separable, corrected, eim, corner_part


def polarization_shift(width, other, k0, n1, n2):
    """Estimated fall of kappa-based index for a field normal to the width walls."""
    strength = k0**2 * (n1**2 - n2**2)
    te = slab_root(width / 2, strength)
    tm = slab_root(width / 2, strength, n1**2 / n2**2)
    change = (tm**2 - te**2) * (1 - outside_fraction(other / 2, strength))
    index = np.sqrt(n1**2 - formulas(width, other, strength)[0] / k0**2)
    return change / (2 * k0**2 * index)


# Rough typical values for a buried doped-silica guide on a silicon wafer.
wavelength, n1, n2, w, h = 1.55, 1.455, 1.444, 6.0, 5.0
k0 = 2 * np.pi / wavelength
U2 = k0**2 * (n1**2 - n2**2)
kx, ky = slab_root(w / 2, U2), slab_root(h / 2, U2)
gx, gy = np.sqrt(U2 - kx**2), np.sqrt(U2 - ky**2)
sep, corrected, eim, p_corner = formulas(w, h, U2)


def to_index(kappa2):
    return np.sqrt(n1**2 - kappa2 / k0**2)


# Slab roots and outside fractions against direct solution and quadrature.
for width, k, gamma in ((w, kx, gx), (h, ky, gy)):
    _, s1, m1 = half_line(width / 2, U2, 9)
    direct = eigh(s1.sum(axis=0) + U2 * m1[1], m1.sum(axis=0), eigvals_only=True)[0]
    assert abs(direct - k**2) < 1e-7
    inside = quad(lambda t: np.cos(k * t)**2, 0, width / 2)[0]
    outside = quad(lambda t: (np.cos(k * width / 2) * np.exp(-gamma * t))**2, 0, np.inf)[0]
    assert abs(outside / (inside + outside) - outside_fraction(width / 2, U2)) < 1e-8

# True guide, and the same guide with altered corner permittivity.
true, psi, op, mass, x, y, mx, my = solve_plane(w, h, U2, degree=8)
coarse = solve_plane(w, h, U2, degree=6)[0]
model_direct = solve_plane(w, h, U2, corner=2.0)[0]
lower_corner = solve_plane(w, h, U2, corner=3.0)[0]
assert abs(true - coarse) < 2e-5          # discretization error far below the gap
assert abs(model_direct - sep) < 1e-5     # model is the guide with lowered corners
assert true < sep < lower_corner          # bound reverses for still lower corners

# Rayleigh quotient of the model mode in the true guide.
phi = np.outer(slab_field(x, w / 2, U2), slab_field(y, h / 2, U2))
flat = phi.ravel()
quotient = (flat @ op @ flat) / (flat @ mass @ flat)
assert abs(quotient - corrected) < 1e-5

# Exact gap identity, with the numerical true mode and the analytic model mode.
mode = psi.reshape(len(x), len(y))
corner_overlap = np.sum(mode * (mx[1] @ phi @ my[1]))
full_overlap = np.sum(mode * (mx.sum(axis=0) @ phi @ my.sum(axis=0)))
overlap_ratio = corner_overlap / full_overlap
gap = sep - true
assert abs(U2 * overlap_ratio / gap - 1) < 2e-3

# Size at which the model of a square core reaches the cladding line.
w_cut = np.pi / np.sqrt(2 * U2)
_, s1, m1 = half_line(w_cut / 2, U2, 9)
cut_direct = eigh(s1.sum(axis=0) + U2 * m1[1], m1.sum(axis=0), eigvals_only=True)[0]
assert abs(2 * cut_direct - U2) < 1e-6

# All bounds on other shapes and contrasts.
n_si = 3.48
cases = [("elongated 12 x 3 um", 12.0, 3.0, n1),
         ("square with model index at cladding index", w_cut, w_cut, n1),
         ("small square 1.5 um", 1.5, 1.5, n1),
         ("silicon wire 0.45 x 0.22 um", 0.45, 0.22, n_si)]
rows = []
for label, cw, ch, core in cases:
    strength = k0**2 * (core**2 - n2**2)
    c_sep, c_cor, c_eim, _ = formulas(cw, ch, strength)
    c_true = solve_plane(cw, ch, strength)[0]
    assert c_eim < c_true < c_cor < c_sep
    rows.append((label, [np.sqrt(core**2 - v / k0**2)
                         for v in (c_sep, c_cor, c_true, c_eim)], c_true, strength))
assert eim < true < corrected < sep
assert rows[1][2] < rows[1][3]            # true mode still guided at this size

# Slab TM condition against a direct solution for the magnetic field.
for width in (w, h):
    _, s1, m1 = half_line(width / 2, U2, 9)
    weighted_s = s1[0] / n1**2 + s1[1] / n2**2
    weighted_m = m1[0] / n1**2 + m1[1] / n2**2
    beta2_tm = eigh(k0**2 * m1.sum(axis=0) - weighted_s, weighted_m,
                    eigvals_only=True)[-1]
    k_tm = slab_root(width / 2, U2, n1**2 / n2**2)
    assert abs(beta2_tm - (k0**2 * n1**2 - k_tm**2)) < 1e-6

# Neglected effects, with rough typical material data.
shift_x = polarization_shift(w, h, k0, n1, n2)
shift_y = polarization_shift(h, w, k0, n1, n2)
shift_si = polarization_shift(0.45, 0.22, k0, n_si, n2)
gap_index = to_index(true) - to_index(sep)
gap_si = rows[3][1][2] - rows[3][1][0]
assert max(shift_x, shift_y) < gap_index
assert shift_si > gap_si
stress_mpa, stress_optic = 100.0, 3.5e-6     # MPa; index difference per MPa
thermo_optic, warming = 1e-5, 10.0           # 1/K; K
buffer_um = 15.0
decay = np.sqrt(U2 - true)

print(f"wavelength {wavelength} um; core {w} x {h} um")
print(f"core index {n1}; cladding index {n2}")
print(f"k0 = {k0:.5f} 1/um; U^2 = {U2:.5f} 1/um^2")
print(f"core permittivity {n1**2:.6f}; cladding {n2**2:.6f}")
print(f"model corner permittivity {2*n2**2-n1**2:.6f}")
print(f"kx = {kx:.5f}, gamma_x = {gx:.5f} 1/um")
print(f"ky = {ky:.5f}, gamma_y = {gy:.5f} 1/um")
print(f"outside fraction in x {outside_fraction(w/2,U2):.5f}")
print(f"outside fraction in y {outside_fraction(h/2,U2):.5f}")
print(f"corner fraction of model mode {p_corner:.6f}")
print("beta^2 in 1/um^2:")
for label, value in (("separable model", sep), ("corner-corrected bound", corrected),
                     ("scalar Galerkin", true), ("effective-index bound", eim)):
    print(f"  {label}: {k0**2*n1**2-value:.5f}; index {to_index(value):.6f}")
print(f"beta^2 gap, Galerkin minus separable: {gap:.6f} 1/um^2")
print(f"first-order corner term: {U2*p_corner:.6f} 1/um^2")
print(f"gap from mode-overlap identity: {U2*overlap_ratio:.6f} 1/um^2")
print(f"change of Galerkin beta^2, degree 6 to 8: {coarse-true:.1e} 1/um^2")
print(f"gap / (beta^2 - k0^2 eps2): {100*gap/(U2-true):.2f} percent")
print(f"index, direct solution with model corners: {to_index(model_direct):.6f}")
print(f"corner permittivity lowered further to {n2**2-2*(n1**2-n2**2):.6f}:")
print(f"  index {to_index(lower_corner):.6f}")
print(f"square size where model index equals cladding index: {w_cut:.4f} um")
print("indices: separable, corrected, Galerkin, effective-index")
for i in (0, 1, 3):
    print(f"  {rows[i][0]}: " + ", ".join(f"{v:.5f}" for v in rows[i][1]))
print(f"small square 1.5 um: separable index {rows[2][1][0]:.5f}")
print(f"index gap of example guide: {gap_index:.2e}")
print(f"polarization shift, field along x: {shift_x:.2e}")
print(f"polarization shift, field along y: {shift_y:.2e}")
print(f"stress birefringence at {stress_mpa:.0f} MPa: {stress_mpa*stress_optic:.1e}")
print(f"  stress-optic difference used: {stress_optic:.1e} 1/MPa")
print(f"thermal index change for {warming:.0f} K: {thermo_optic*warming:.1e}")
print(f"  thermo-optic coefficient used: {thermo_optic:.0e} 1/K")
print(f"field decay constant in cladding: {decay:.4f} 1/um")
print(f"exponential factor alone, without sideways spread, across {buffer_um:.0f} um: {np.exp(-2*decay*buffer_um):.1e}")
print(f"silicon wire: core index {n_si}; index gap {gap_si:.4f}")
print(f"  model corner permittivity {2*n2**2-n_si**2:.3f}")
print(f"  polarization shift estimate {shift_si:.4f}")
print("OK")
```

It prints:

```
wavelength 1.55 um; core 6.0 x 5.0 um
core index 1.455; cladding index 1.444
k0 = 4.05367 1/um; U^2 = 0.52401 1/um^2
core permittivity 2.117025; cladding 2.085136
model corner permittivity 2.053247
kx = 0.35352, gamma_x = 0.63169 1/um
ky = 0.39647, gamma_y = 0.60565 1/um
outside fraction in x 0.08238
outside fraction in y 0.11932
corner fraction of model mode 0.009830
beta^2 in 1/um^2:
  separable model: 34.50526; index 1.449087
  corner-corrected bound: 34.51041; index 1.449195
  scalar Galerkin: 34.51263; index 1.449242
  effective-index bound: 34.52073; index 1.449412
beta^2 gap, Galerkin minus separable: 0.007376 1/um^2
first-order corner term: 0.005151 1/um^2
gap from mode-overlap identity: 0.007376 1/um^2
change of Galerkin beta^2, degree 6 to 8: 7.5e-09 1/um^2
gap / (beta^2 - k0^2 eps2): 2.96 percent
index, direct solution with model corners: 1.449087
corner permittivity lowered further to 2.021358:
  index 1.449001
square size where model index equals cladding index: 3.0688 um
indices: separable, corrected, Galerkin, effective-index
  elongated 12 x 3 um: 1.44845, 1.44851, 1.44854, 1.44860
  square with model index at cladding index: 1.44400, 1.44487, 1.44537, 1.44593
  silicon wire 0.45 x 0.22 um: 2.55344, 2.56978, 2.57738, 2.59811
small square 1.5 um: separable index 1.43768
index gap of example guide: 1.55e-04
polarization shift, field along x: 1.85e-05
polarization shift, field along y: 2.56e-05
stress birefringence at 100 MPa: 3.5e-04
  stress-optic difference used: 3.5e-06 1/MPa
thermal index change for 10 K: 1.0e-04
  thermo-optic coefficient used: 1e-05 1/K
field decay constant in cladding: 0.4992 1/um
exponential factor alone, without sideways spread, across 15 um: 3.1e-07
silicon wire: core index 3.48; index gap 0.0239
  model corner permittivity -7.940
  polarization shift estimate 0.1561
OK
```
